# The Median Phonon Wavevector in Unscreened Fröhlich Emission from a Parabolic Band: a numerical check

```python
# Result under test: an electron of energy E above the phonon energy hw, in a
# parabolic band of mass m, emits LO phonons by the unscreened Frohlich coupling
# (squared matrix element ~ 1/q^2). The median emitted wavevector is
#     q0 = sqrt(2 m w / hbar)   for every E > hw.
# Symbols: k, kf initial and final electron wavenumbers; q phonon wavenumber.
# Energies are in eV and wavenumbers in 1/nm unless a name says otherwise.
# Material parameters are rough typical values for GaAs.
import numpy as np
from scipy.constants import hbar, e, m_e, epsilon_0, k as k_B, pi

mass_ratio, hw, temperature = 0.067, 0.036, 300.0
eps_inf, eps_static, lattice_nm = 10.9, 12.9, 0.565
nonpar = 0.6                 # nonparabolicity, 1/eV
valley_gap = 0.3             # satellite valley above band edge, eV
density_cm3, dense_cm3 = 1e15, 1e17
field_kV_cm, drift_cm_s, phonon_life_ps = 5.0, 1e7, 5.0
zone_drop = 0.2              # fractional LO energy drop at zone boundary
energies = [0.04, 0.06, 0.10, 0.25]
E_ex = energies[-1]
assert E_ex < valley_gap

mass = mass_ratio * m_e
omega = hw * e / hbar
H2M = hbar**2 / (2 * mass) / e * 1e18          # eV nm^2
q0 = np.sqrt(2 * mass * omega / hbar) * 1e-9
kT = k_B * temperature / e
N_ph = 1 / np.expm1(hw / kT)


def parabolic(k_squared):
    return H2M * k_squared


def kane(k_squared):
    return (np.sqrt(1 + 4 * nonpar * H2M * k_squared) - 1) / (2 * nonpar)


def wavenumber(E, a=0.0):
    return np.sqrt(E * (1 + a * E) / H2M)


def direct_sum(k, band, transfer, sigma=0.0004):
    """Sum of dq dcos * delta(energy balance), delta as a narrow Gaussian."""
    edges = np.geomspace(0.01, 3.0, 2001)
    centres = np.sqrt(edges[1:] * edges[:-1])
    n_cos = 8000
    cosine = -1 + (np.arange(n_cos) + 0.5) * 2 / n_cos
    start = band(k * k)
    weight = np.empty(len(centres))
    for i, q in enumerate(centres):
        x = (start - band(k*k + q*q - 2*k*q*cosine) - transfer) / sigma
        weight[i] = np.exp(-0.5 * x * x).sum()
    weight *= np.diff(edges) * (2 / n_cos) / (sigma * np.sqrt(2 * pi))
    return edges, centres, weight


def quantile(edges, weight, p):
    cumulative = np.concatenate(([0.0], np.cumsum(weight)))
    return np.exp(np.interp(p, cumulative / cumulative[-1], np.log(edges)))


def density_median(density, low, high):
    edges = np.geomspace(low, high, 20001)
    mid = np.sqrt(edges[1:] * edges[:-1])
    return quantile(edges, density(mid) * np.diff(edges), 0.5)


def final_directions(k, kf, n=400000):
    """Uniform final directions, each weighted by the coupling 1/q^2."""
    cosine = -1 + (np.arange(n) + 0.5) * 2 / n
    q_squared = k*k + kf*kf - 2*k*kf*cosine
    return cosine, np.sqrt(q_squared), 1 / q_squared


def sample_median(q, weight):
    order = np.argsort(q)
    w = weight[order]
    cumulative = np.cumsum(w) - 0.5 * w
    return np.interp(0.5 * w.sum(), cumulative, q[order])


# SI prefactor multiplying the integral of dq dcos delta in the golden rule
coupling = e**2 * omega * (1/eps_inf - 1/eps_static) / (4 * pi * epsilon_0)


def rate_formula(E, sign):
    """sign=+1 emission, -1 absorption; result in 1/s."""
    if E - sign * hw <= 0:
        return 0.0
    k, kf = wavenumber(E), wavenumber(E - sign * hw)
    speed = hbar * k * 1e9 / mass
    occupation = N_ph + 1 if sign > 0 else N_ph
    return occupation*coupling/(hbar*speed)*np.log((k+kf)/abs(k-kf))


print(f"mass: {mass_ratio} m_e; phonon energy: {hw*1000:.1f} meV")
print(f"eps_inf: {eps_inf}; eps_static: {eps_static}; T: {temperature:.0f} K")
print(f"phonon occupation N: {N_ph:.3f}")
print(f"q0 from formula: {q0:.4f} nm^-1 = {q0*1e7:.3e} cm^-1")
print(f"phonon wavelength 2pi/q0: {2*pi/q0:.1f} nm")
zone = 2 * pi / lattice_nm
print(f"lattice constant: {lattice_nm} nm; zone edge: {zone:.2f} nm^-1")
print(f"q0 / zone edge: {100*q0/zone:.2f} percent")

# Emission at several energies, from the direct sum
means = []
for E in energies:
    k, kf = wavenumber(E), wavenumber(E - hw)
    low, high = k - kf, k + kf
    edges, centres, w = direct_sum(k, parabolic, hw)
    median = quantile(edges, w, 0.5)
    assert abs(median / q0 - 1) < 4e-3
    for p in (0.25, 0.75):
        assert abs(quantile(edges, w, p)/(low**(1-p)*high**p) - 1) < 8e-3
    mean = (w * centres).sum() / w.sum()
    assert abs(mean / (2*kf/np.log(high/low)) - 1) < 8e-3
    means.append(mean)
    rate = (N_ph + 1) * coupling * w.sum() * 1e9 / e
    assert abs(rate / rate_formula(E, 1) - 1) < 8e-3
    cosine, q, wd = final_directions(k, kf)
    assert abs(wd[cosine > kf/k].sum() / wd.sum() - 0.5) < 1e-3
    angle = np.degrees(np.arccos(kf / k))
    print(f"E={E:.2f} eV: k={k:.4f}, kf={kf:.4f} nm^-1")
    print(f"  qmin={low:.4f}, qmax={high:.4f} nm^-1")
    print(f"  summed median={median:.4f}, mean={mean:.4f} nm^-1")
    print(f"  median deflection={angle:.1f} deg; rate={rate:.2e} s^-1")
assert np.all(np.diff(means) > 0)

k, kf = wavenumber(E_ex), wavenumber(E_ex - hw)
low, high = k - kf, k + kf
edges, _, w_wide = direct_sum(k, parabolic, hw, sigma=0.0008)
print(f"median shift, Gaussian 0.4 to 0.8 meV: {w_wide.size and quantile(edges, w_wide, 0.5)-median:.1e} nm^-1")

# Absorption, including an electron below the emission threshold
E_low = 0.02
for E in (E_low, 0.10):
    edges, _, w = direct_sum(wavenumber(E), parabolic, -hw)
    absorbed = quantile(edges, w, 0.5)
    assert abs(absorbed / q0 - 1) < 4e-3
    assert abs(N_ph*coupling*w.sum()*1e9/e/rate_formula(E, -1) - 1) < 8e-3
    print(f"absorption median at E={E:.2f} eV: {absorbed:.4f} nm^-1")

# Thermal mixture of initial energies, weighted by population and event rate
T_hot = 1000.0
step = (0.4 - hw) / 100
all_q, all_w = [], []
for E in hw + (np.arange(100) + 0.5) * step:
    ki, kj = wavenumber(E), wavenumber(E - hw)
    _, q, wd = final_directions(ki, kj, 40000)
    all_q.append(q)
    all_w.append(wd * kj * np.sqrt(E) * np.exp(-E * e / (k_B * T_hot)))
mixture = sample_median(np.concatenate(all_q), np.concatenate(all_w))
assert abs(mixture / q0 - 1) < 3e-3
print(f"mixture median, electrons at {T_hot:.0f} K: {mixture:.4f} nm^-1")


def percent(value):
    return 100 * (value / q0 - 1)


print(f"Neglected effects, E={E_ex} eV; shifts of median from q0:")
# Nonparabolic band, without and with the Kane overlap factor
kn, knf = wavenumber(E_ex, nonpar), wavenumber(E_ex - hw, nonpar)
edges, _, w = direct_sum(kn, kane, hw)
bent = quantile(edges, w, 0.5)
assert abs(bent / (q0*np.sqrt(1 + nonpar*(2*E_ex - hw))) - 1) < 4e-3
cosine, q, wd = final_directions(kn, knf)


def s_and_p_parts(E):
    return (np.sqrt((1 + nonpar*E) / (1 + 2*nonpar*E)),
            np.sqrt(nonpar*E / (1 + 2*nonpar*E)))


s1, p1 = s_and_p_parts(E_ex)
s2, p2 = s_and_p_parts(E_ex - hw)
overlapped = sample_median(q, wd * (s1*s2 + p1*p2*cosine)**2)
assert overlapped < bent
print(f"nonparabolicity: {nonpar} eV^-1; satellite valley: {valley_gap} eV")
print(f"  no overlap factor: {bent:.4f} nm^-1, {percent(bent):+.1f} percent")
print(f"  with overlap: {overlapped:.4f} nm^-1, {percent(overlapped):+.1f} percent")

# Static screening by nondegenerate electrons at the lattice temperature, with
# eps_inf in qs. The static limit fails here, since the phonon energy lies above
# the plasma energy. The random-phase response at the phonon frequency lowers
# the median instead, by about 0.2 percent at 1e15 and 23 percent at 1e17 cm^-3.
for n_cm3 in (density_cm3, dense_cm3):
    n = n_cm3 * 1e6
    qs = np.sqrt(n*e**2/(epsilon_0*eps_inf*k_B*temperature)) * 1e-9
    screened = density_median(lambda x: x**3/(x*x + qs*qs)**2, low, high)
    plasma = hbar*np.sqrt(n*e**2/(epsilon_0*eps_inf*mass))/e*1000
    assert screened > q0
    print(f"static screening (shift has wrong sign at phonon frequency), {n_cm3:.0e} cm^-3: qs={qs:.4f} nm^-1")
    print(f"  shift {percent(screened):+.2f} percent; plasma {plasma:.2f} meV")

# Hot phonons, an illustration only: all the Joule power is put on the emission
# spectrum of an electron of energy E_ex, averaged over direction, without
# reabsorption. For a Maxwell gas losing the same power, with reabsorption, the
# extra N is at most about 0.03 and the emitted median shifts by about -0.5 percent.
# LO emission in a single parabolic valley can't hold a steady state at this field.
field = field_kV_cm * 1e5
emission = field * drift_cm_s * 0.01 / hw
stored = density_cm3 * 1e-21 * emission * phonon_life_ps * 1e-12  # per nm^3


def extra_phonons(q):
    return stored * 2 * pi**2 / (q**3 * np.log(high / low))


hot = density_median(lambda x: (N_ph + 1 + extra_phonons(x))/x, low, high)
assert hot < q0
print(f"field: {field_kV_cm} kV/cm; drift speed: {drift_cm_s:.0e} cm/s")
print(f"phonon lifetime: {phonon_life_ps} ps; net emission: {emission:.2e} s^-1")
print(f"hot phonons (one-energy spectrum, no reabsorption), {density_cm3:.0e} cm^-3: {percent(hot):+.2f} percent")
print(f"  extra N at qmin: {extra_phonons(low):.3f}; at q0: {extra_phonons(q0):.4f}")

# Lifetime broadening: Lorentzian spread of the final energy, cut at 2E
half_width = 0.5 * hbar / e * sum(
    rate_formula(E, s) for E in (E_ex, E_ex - hw) for s in (1, -1))
n_final = 4000
E_final = (np.arange(n_final) + 0.5) * 2 * E_ex / n_final
k_final = wavenumber(E_final)
lorentz = half_width / ((E_final - E_ex + hw)**2 + half_width**2)
q_low, q_high = np.abs(k - k_final), k + k_final
grid = np.geomspace(1e-5, 3.0, 1500)
cumulative = np.array([
    (lorentz * np.log(np.clip(Q, q_low, q_high) / q_low)).sum() for Q in grid])
broad = np.exp(np.interp(0.5, cumulative / cumulative[-1], np.log(grid)))
print(f"broadening half width: {half_width*1000:.2f} meV")
print(f"  shift of median: {percent(broad):+.2f} percent")

# Dispersion, Pauli blocking and field during the collision
states = 2 * (mass * k_B * temperature / (2*pi*hbar**2))**1.5 * 1e-6
print(f"LO energy drop at zone edge: {100*zone_drop:.0f} percent")
print(f"  quadratic law, drop at qmax: {100*zone_drop*(high/zone)**2:.2f} percent")
print(f"band-edge occupation, n/Nc: {density_cm3/states:.1e}")
print(f"field energy over length 1/q0: {field*1e-9/q0*1000:.2f} meV")
print("checks complete")
```

It prints:

```
mass: 0.067 m_e; phonon energy: 36.0 meV
eps_inf: 10.9; eps_static: 12.9; T: 300 K
phonon occupation N: 0.331
q0 from formula: 0.2516 nm^-1 = 2.516e+06 cm^-1
phonon wavelength 2pi/q0: 25.0 nm
lattice constant: 0.565 nm; zone edge: 11.12 nm^-1
q0 / zone edge: 2.26 percent
E=0.04 eV: k=0.2652, kf=0.0839 nm^-1
  qmin=0.1813, qmax=0.3491 nm^-1
  summed median=0.2516, mean=0.2561 nm^-1
  median deflection=71.6 deg; rate=3.23e+12 s^-1
E=0.06 eV: k=0.3248, kf=0.2054 nm^-1
  qmin=0.1194, qmax=0.5303 nm^-1
  summed median=0.2516, mean=0.2756 nm^-1
  median deflection=50.8 deg; rate=6.02e+12 s^-1
E=0.10 eV: k=0.4193, kf=0.3355 nm^-1
  qmin=0.0839, qmax=0.7548 nm^-1
  summed median=0.2516, mean=0.3054 nm^-1
  median deflection=36.9 deg; rate=6.87e+12 s^-1
E=0.25 eV: k=0.6630, kf=0.6135 nm^-1
  qmin=0.0496, qmax=1.2765 nm^-1
  summed median=0.2515, mean=0.3776 nm^-1
  median deflection=22.3 deg; rate=6.42e+12 s^-1
median shift, Gaussian 0.4 to 0.8 meV: 2.3e-05 nm^-1
absorption median at E=0.02 eV: 0.2516 nm^-1
absorption median at E=0.10 eV: 0.2516 nm^-1
mixture median, electrons at 1000 K: 0.2516 nm^-1
Neglected effects, E=0.25 eV; shifts of median from q0:
nonparabolicity: 0.6 eV^-1; satellite valley: 0.3 eV
  no overlap factor: 0.2844 nm^-1, +13.0 percent
  with overlap: 0.2586 nm^-1, +2.8 percent
static screening (shift has wrong sign at phonon frequency), 1e+15 cm^-3: qs=0.0080 nm^-1
  shift +1.19 percent; plasma 1.37 meV
static screening (shift has wrong sign at phonon frequency), 1e+17 cm^-3: qs=0.0801 nm^-1
  shift +59.18 percent; plasma 13.74 meV
field: 5.0 kV/cm; drift speed: 1e+07 cm/s
phonon lifetime: 5.0 ps; net emission: 1.39e+12 s^-1
hot phonons (one-energy spectrum, no reabsorption), 1e+15 cm^-3: -4.17 percent
  extra N at qmin: 0.346; at q0: 0.0026
broadening half width: 5.39 meV
  shift of median: -1.73 percent
LO energy drop at zone edge: 20 percent
  quadratic law, drop at qmax: 0.26 percent
band-edge occupation, n/Nc: 2.3e-03
field energy over length 1/q0: 1.99 meV
checks complete
```
